# Additive reaction and diffusion times for a shrinking spherical core

A dense grain of zinc sulfide is held in hot gas that contains a little oxygen. Its surface turns into porous zinc oxide, and the boundary between sulfide and oxide moves inward. Oxygen must first diffuse through the oxide and then react at the boundary. Both processes take time, and their relative weight changes as the core shrinks. The question is whether the time to a given conversion can be found from two simpler problems, one with infinitely fast diffusion and one with infinitely fast reaction.

For a first-order reaction it can: the two times add. The sum is exact within the quasi-steady model defined below, and approximate for the full moving-boundary problem.

## Model and conventions

The grain is a sphere of outer radius $R$, which stays constant. The unreacted core has radius $r(t)$, with $r(0)=R$, and is impermeable to the gas. The distance from the centre is $\rho$. The conversion is the reacted fraction of the original volume,

$$X=1-\xi^3,\qquad \xi=\frac rR .$$

The reacting gas has concentration $c(\rho)$ in the product layer and the fixed value $C$ at $\rho=R$. Its effective diffusivity $D$ refers to the whole cross-section of the layer, pores and solid together. At the core surface the gas is consumed at the rate $kc_i$ per unit area, where $c_i=c(r)$. Converting a unit volume of core consumes $N$ moles of gas, so the stoichiometry is contained in $N$.

The temperature, $D$ and $k$ are constant, the reaction is irreversible, and net gas flow through the pores is neglected. "Quasi-steady" means that at each core radius the concentration profile is the steady one for that radius.

## Flux at a given core radius

Steady diffusion in the shell requires

$$\frac{1}{\rho^2}\frac{d}{d\rho}\left(\rho^2\frac{dc}{d\rho}\right)=0
\quad\Rightarrow\quad \rho^2\frac{dc}{d\rho}=q ,$$

with $q$ independent of $\rho$. Integrating and using $c(R)=C$ gives

$$c(\rho)=C-q\left(\frac1\rho-\frac1R\right).$$

The concentration rises outward, so $q>0$ and the gas moves inward. Let $j$ be the inward flux per unit area of core surface. Then $j=D\,(dc/d\rho)_{\rho=r}=Dq/r^2$, or $q=r^2j/D$. Putting this into the profile at $\rho=r$ gives

$$c_i=C-\frac{j}{D}\,r^2\left(\frac1r-\frac1R\right)
=C-\frac{j}{D}\,r\left(1-\frac rR\right).$$

All gas that arrives is consumed, so $j=kc_i$ and $c_i=j/k$. Collecting the terms in $j$,

$$j=\frac{C}{\dfrac1k+\dfrac{r(1-r/R)}{D}},\qquad
\frac{c_i}{C}=\frac{1}{1+kr(1-r/R)/D}. \tag{1}$$

The denominator of $j$ is a sum of two resistances in series, both referred to the core area.

The diffusion resistance is zero at $r=R$, where there is no layer, and it vanishes again as $r\to0$. Its derivative, $(1-2r/R)/D$, is zero at $r=R/2$, so the maximum is $R/(4D)$, reached at $X=1-1/8=0.875$. The late decrease is geometric. For the whole sphere, the shell resistance $(1/r-1/R)/(4\pi D)$ grows as $1/r$ for a small core, while the interface resistance $1/(4\pi r^2k)$ grows as $1/r^2$. For any finite $k$, the last stage is therefore controlled by the reaction.

## From flux to time

In a time $dt$ the core loses the volume $-4\pi r^2\,dr$, which consumes $-4\pi r^2N\,dr$ moles of gas. The supply is $4\pi r^2j\,dt$. Equating the two and inserting (1),

$$dt=-\frac{N}{j}\,dr=-\frac NC\left[\frac1k+\frac{r(1-r/R)}{D}\right]dr. \tag{2}$$

This is where the times separate. The bracket is a sum, and each term depends on $r$ but not on the other process. Integrating from $R$ down to $r$, with $r'$ as the integration variable,

$$t=\frac NC\left[\frac{R-r}{k}+\frac1D\int_r^R\left(r'-\frac{r'^2}{R}\right)dr'\right].$$

The integral is

$$\frac{R^2-r^2}{2}-\frac{R^3-r^3}{3R}
=\frac{R^2}{6}-\frac{r^2}{2}+\frac{r^3}{3R}
=\frac{R^2}{6}\left(1-3\xi^2+2\xi^3\right).$$

With $\xi=(1-X)^{1/3}$ the result is

$$\boxed{\,t(X)=\tau_R\left[1-(1-X)^{1/3}\right]+\tau_D\left[1-3(1-X)^{2/3}+2(1-X)\right]\,} \tag{3}$$

$$\tau_R=\frac{NR}{kC},\qquad \tau_D=\frac{NR^2}{6DC}.$$

For $D\to\infty$ at fixed $k$ the second term vanishes, so the first is the reaction-only time. For $k\to\infty$ at fixed $D$ the first vanishes, so the second is the diffusion-only time. At $X=1$ both brackets equal 1, and complete conversion takes $\tau_R+\tau_D$.

The ratio $\tau_D/\tau_R=kR/(6D)$ shows which process takes more of the total time. For diffusion to be the larger resistance at some stage, its maximum $R/(4D)$ must exceed $1/k$, which requires $kR/D>4$. For diffusion to take more than half of the complete time, $kR/D>6$ is required.

The times add at equal conversion. Conversions at equal time do not add. Until conversion is complete, the combined conversion is smaller than that of either simpler problem, because $t(X)$ exceeds each separate time.

If $C$ varies slowly enough for the profile to remain quasi-steady, multiplying (2) by $C(t)$ and integrating replaces $Ct$ by $\int_0^tC(t')\,dt'$. The exposures then add, rather than the times.

## Thin layers and the linear-parabolic law

Let $x=R-r$ be the layer thickness and $u=x/R=1-\xi$. Expanding the diffusion bracket,

$$1-3(1-u)^2+2(1-u)^3
=1-3+6u-3u^2+2-6u+6u^2-2u^3=3u^2-2u^3 .$$

Equation (3) becomes

$$t=\frac{N}{C}\left[\frac xk+\frac{x^2}{2D}\left(1-\frac{2x}{3R}\right)\right]. \tag{4}$$

For $x\ll R$ this is the planar linear-parabolic law. The factor in parentheses is the full effect of curvature at fixed thickness. At $x/R=0.05$ it is $1-0.1/3=0.9667$, and a numerical solution of the shell problem gives 0.96667. The diffusion-only time is thus 3.3% shorter than for a flat layer of the same thickness.

## Which assumptions carry the sum

**Reaction order.** Let the rate be $kC(c_i/C)^n$, so that $k$ keeps its unit and the reaction-only time is unchanged. Write $a=c_i/C$ and $G=D/[r(1-r/R)]$. Supply and consumption balance when

$$j=GC(1-a)=kCa^n .$$

Hence $1/G=C(1-a)/j$ and $1/k=Ca^n/j$. The ratio of the summed separate resistances to the true resistance $C/j$ is

$$\frac{1/k+1/G}{C/j}=1-a+a^n .$$

This equals 1 for every $a$ between 0 and 1 only if $n=1$. For $n>1$, $a^n<a$ and the true time exceeds the sum; for $0<n<1$ it is shorter. With the parameters of the example below and $X=0.9$, the true time is 1.24 times the sum for $n=2$ and 0.855 times the sum for $n=1/2$.

**Volume change.** Suppose that a unit volume of core produces a volume $Z$ of porous product. The outer radius $s$ then follows from $s^3=r^3+Z(R^3-r^3)$. The diffusion resistance becomes $r^2(1/r-1/s)/D$. It still depends on $r$ alone, so the times still add. Constant volume is needed only for the diffusion bracket in (3).

To find the new diffusion time, differentiate the relation for $s$, which gives $s^2ds=(1-Z)r^2dr$. Therefore

$$\int_r^R\frac{r'^2}{s(r')}\,dr'=\frac{1}{1-Z}\int_{s}^{R}s'\,ds'=\frac{s^2-R^2}{2(Z-1)},$$

$$t_D=\frac{N}{2DC}\left[R^2-r^2-\frac{s^2-R^2}{Z-1}\right].$$

At $X=0.9$ in the example, changing $Z$ from 1 to 1.5 at fixed $D$, $k$, $C$ and $N$ raises the diffusion time from 45.8 to 55.2 min. The total rises from 134.5 to 143.9 min.

**Gas film.** If $C$ is the concentration far from the grain, and a film with transfer coefficient $k_g$ surrounds it, the surface concentration $c_s$ obeys $R^2k_g(C-c_s)=r^2j$. This adds the resistance $r^2/(R^2k_g)$ to the bracket in (2). For constant outer radius, its integral is a third additive time,

$$t_F=\frac NC\int_r^R\frac{r'^2}{R^2k_g}\,dr'=\frac{N(R^3-r^3)}{3R^2k_gC}=\frac{NR}{3k_gC}\,X. \tag{5}$$

## The error of the quasi-steady profile

If the pores hold gas at concentration $c$ and occupy a fraction $\phi$ of the layer, the full equation is

$$\phi\frac{\partial c}{\partial t}=\frac{D}{\rho^2}\frac{\partial}{\partial\rho}\left(\rho^2\frac{\partial c}{\partial\rho}\right).$$

The retreating core also opens new pore volume, $\phi|\dot r|$ per unit area and time, which must be filled at concentration $c_i$. The balance at the core is therefore

$$D\left.\frac{\partial c}{\partial\rho}\right|_{r}=kc_i+\phi c_i|\dot r|
=kc_i\left(1+\frac{\phi c_i}{N}\right),$$

because $|\dot r|=kc_i/N$. Now measure length in $R$, concentration in $C$ and time in $NR^2/(DC)$. The storage term in the diffusion equation then carries the factor

$$\theta=\frac{\phi C}{N},$$

and the extra term at the core becomes $\theta c_i/C$. Setting $\theta=0$ recovers the quasi-steady model, so the leading correction is expected to be proportional to $\theta$.

A numerical solution at $kR/D=3$, started from the quasi-steady profile in a layer of thickness $0.01R$, confirms this. At $X=0.99$ the time is longer than (3) by 3.17% for $\theta=0.1$ and by 6.25% for $\theta=0.2$, a ratio of 1.97. For a gas reacting with a dense solid, $\theta$ is usually far smaller, because a gas contains far fewer moles per volume.

## Worked example: a zinc sulfide grain

The reaction is $\mathrm{ZnS}+\tfrac32\mathrm{O_2}\to\mathrm{ZnO}+\mathrm{SO_2}$. The grain has $R=1$ mm and is held at 1150 K and 1 atm in gas with 2% oxygen. The kinetic values $k=3$ cm/s and $D=0.1$ cm²/s are rough. The ideal-gas law gives $C=2.119\times10^{-7}$ mol/cm³. With a sulfide density of 4.1 g/cm³ and a molar mass of 97.4 g/mol,

$$N=\frac{1.5\times4.1}{97.4}=0.06314\ \text{mol/cm}^3 .$$

The oxide has density 5.6 g/cm³ and molar mass 81.4 g/mol. Its dense volume is $(81.4/5.6)/(97.4/4.1)=0.612$ of that of the sulfide, so the outer size is kept if the layer has porosity $\phi=0.388$. The two characteristic times are

$$\tau_R=\frac{0.06314\times0.1}{3\times2.119\times10^{-7}}\ \text{s}=165.5\ \text{min},$$

$$\tau_D=\frac{0.06314\times0.1^2}{6\times0.1\times2.119\times10^{-7}}\ \text{s}=82.8\ \text{min}.$$

Complete conversion takes 248 min, or 4.1 h. At other conversions, in minutes:

| $X$ | reaction | diffusion | sum |
|---|---:|---:|---:|
| 0.10 | 5.7 | 0.3 | 6.0 |
| 0.50 | 34.1 | 9.1 | 43.3 |
| 0.90 | 88.7 | 45.8 | 134.5 |
| 0.99 | 129.9 | 72.9 | 202.7 |

For each row the shell diffusion problem was also solved numerically, without using its $1/\rho$ solution, and the flux was integrated over the core radius. The times agree with the sums to all digits in the numerical output.

Diffusion contributes about 5% of the time at $X=0.10$ and 34% at $X=0.90$. The core-surface concentration is lowest at $r=R/2$, where (1) gives $c_i/C=1/(1+3/4)=0.571$. Since $kR/D=3$ is below 4, the reaction is the larger resistance at every stage. The last 1% of conversion takes $248.27-202.74=45.5$ min, because the remaining core still has a radius of 0.215 mm.

## Neglected effects in the example

**Film.** In still gas the Sherwood number is $2Rk_g/D_g=2$. A rough gas diffusivity $D_g=2$ cm²/s gives $k_g=20$ cm/s. Equation (5) then adds 8.3 min at full conversion, 3.3% of the sum.

**Reaction heat.** The reaction releases about 440 kJ per mole of sulfide, or 293 kJ per mole of oxygen. Let $q_h$ be the heat released per unit core area and time. Steady conduction through the layer and loss from the outer surface give the temperature rise of the core surface as

$$\Delta T=q_h\left[\frac{(r/R)^2}{h}+\frac{r(1-r/R)}{\lambda}\right].$$

The rough inputs are a layer conductivity $\lambda=1$ W/(m K), a gas conductivity of 0.07 W/(m K) and an emissivity of 0.8. Conduction in still gas and radiation together give $h=346$ W/(m² K). With an activation energy of 200 kJ/mol for $k$, the initial rise is 6.0 K, which raises $k$ by about 11%. The complete time falls by only 1.8%, to 244 min, for three reasons: the surface term in $\Delta T$ decreases as $(r/R)^2$, the lower oxygen concentration at the core surface reduces the heat release, and only the reaction part of the time is shortened. This estimate keeps $C$ and $D$ fixed and omits the film.

The margin is limited. The temperature scale on which $k$ changes by a factor of about $e$ is $R_gT^2/E=55$ K, where $R_g$ is the gas constant and $E$ the activation energy. In air the oxygen concentration, and with it the initial heat release at unchanged $k$, would be about ten times larger. The rise would then be comparable with 55 K even before the increase of $k$ is counted, and the isothermal formula should not be used for this grain. The limit is reached well before air: the same film-free balance shortens the complete time by 4.6% at 5% oxygen and has no low-temperature solution at the start beyond 7 to 8% oxygen. With the film and the full $T^4$ radiation law, the initial rise is about 40 K at 10% oxygen and about 250 K in air.

**Net gas flow.** For each mole of oxygen moving inward, 2/3 mole of sulfur dioxide moves outward, leaving a net inward flow of 1/3 mole. With oxygen mole fraction $y$ and total gas concentration $C_t$, and with one common diffusivity for all gas pairs, the local inward oxygen flux $J$ obeys $J=DC_t\,dy/d\rho+yJ/3$. At given core and outer values of $y$, the conductance of the layer is thus multiplied by the mean of $1/(1-y/3)$ between them, which exceeds 1 by about $(y_0/6)(1+a)$, with $y_0=0.02$ the outer value and $a=c_i/C$. If the oxygen is fully depleted at the core, the increase is 0.335%. For a partly depleted core surface the conductance gains more, but diffusion is only the share $1-a$ of the total resistance. The actual flux therefore rises by about $(y_0/6)(1-a^2)$, which is less than in the fully depleted case. In the example the rise is at most 0.23%, and the complete time falls by 0.18%. The sign depends on the common diffusivity: sulfur dioxide pairs diffuse more slowly, with estimated binary diffusivities about 0.62 to 0.63 of the oxygen–nitrogen value, and a Stefan–Maxwell balance then gives a decrease of about 0.7% at full depletion. In either case the effect is below 1%.

**Gas storage.** Here $\theta=1.3\times10^{-6}$. Scaling the delay computed at $\theta=0.1$ gives about $4\times10^{-5}\,\%$ at $X=0.99$, which is negligible.

## Relation to real roasting

Industrial roasting of zinc concentrate typically uses much finer particles, roughly tens of micrometres, in more oxygen-rich gas and at similar or somewhat higher temperature. A grain of 1 mm radius in 2% oxygen resembles a slow single-grain experiment, and its 4 h is not a plant residence time. At fixed $k$, $D$ and $C$, reducing $R$ from 1 mm to 0.05 mm divides $\tau_R$ by 20 and $\tau_D$ by 400, so fine particles lie much further towards reaction control.

The result is sensitive to the temperature and to the product structure. With the stated activation energy, a 10 K error in temperature changes $k$, and hence $\tau_R$, by a factor of about 1.2. If sintering of the oxide halved $D$ throughout at unchanged outer size, $\tau_D$ would double and the complete time would rise by 83 min, or 33%. Both changes exceed the corrections estimated for the example in the previous section. If the reaction is first order, the inputs therefore limit the prediction more than the addition of times does. First order in oxygen is an assumption here and must be checked for the real solid: with order $1/2$ and the same $k$, complete conversion would take 14% less than the sum.

## Implementation

For small $X$ the diffusion bracket in (3) subtracts nearly equal numbers. The equivalent form

$$u=1-(1-X)^{1/3},\qquad t=\tau_Ru+\tau_Du^2(3-2u)$$

avoids this if $u$ is evaluated as $-\mathrm{expm1}[\mathrm{log1p}(-X)/3]$ for $X<1$, with $u=1$ at $X=1$.

To find the conversion at a given time, solve for $u$ between 0 and 1. The derivative $dt/du=\tau_R+6\tau_Du(1-u)$ is positive there for finite $k$, so the root is unique and bisection is safe. Then $X=1-(1-u)^3=u(3-3u+u^2)$, where the last form avoids cancellation at small $u$. For $t\ge\tau_R+\tau_D$, set $X=1$.

To extract the two times from measured conversions, divide by $u$:

$$\frac tu=\tau_R+\tau_D\,u(3-2u).$$

A plot of $t/u$ against $u(3-2u)$ is a straight line with intercept $\tau_R$ and slope $\tau_D$, provided that the model holds and the film is negligible. Since $X=u(3-3u+u^2)$, a film adds $[NR/(3k_gC)](3-3u+u^2)$ to $t/u$. This raises the intercept and distorts the slope, so a known film time should be subtracted first.

## Calculated quantities

```
outer radius R = 1.00 mm
temperature = 1150 K, oxygen = 2.0 %
k = 3.00 cm/s, D = 0.100 cm2/s
ZnS density = 4.1 g/cm3, molar mass = 97.4 g/mol
ZnO density = 5.6 g/cm3, molar mass = 81.4 g/mol
oxygen concentration C = 2.1194e-07 mol/cm3
oxygen demand N = 0.06314 mol/cm3
product porosity at constant size = 0.388
k R/D = 3.000
X, core radius (mm), reaction, diffusion, sum, numerical (min)
0.10 0.9655 5.712 0.289 6.001 6.001
0.50 0.7937 34.145 9.113 43.258 43.258
0.90 0.4642 88.688 45.819 134.507 134.507
0.99 0.2154 129.853 72.887 202.741 202.741
complete, reaction only = 165.51 min
complete, diffusion only = 82.76 min
complete, sum = 248.27 min = 4.138 h
lowest c_i/C = 0.5714 at r/R = 0.50
thin layer x/R = 0.05: diffusion time/planar = 0.96667
X = 0.9, volume ratio 1.5: diffusion = 55.210 min
X = 0.9, volume ratio 1.5: both = 143.898 min
X = 0.9, order 2: true time/sum = 1.2402
X = 0.9, order 1/2: true time/sum = 0.8552
storage delay at X = 0.99, theta = 0.2: 6.245 %
storage delay at X = 0.99, theta = 0.1: 3.172 %
example theta = 1.303e-06
example storage delay = 4.1e-05 %
gas diffusivity = 2.0 cm2/s, Sherwood = 2.0
film coefficient = 20.00 cm/s
film time = 8.28 min = 3.33 % of sum
reaction heat = 440 kJ/mol ZnS
activation energy = 200 kJ/mol
gas, layer conductivity = 0.07, 1.0 W/(m K)
emissivity = 0.8, heat transfer = 346.0 W/(m2 K)
temperature rise at start = 6.01 K
complete time with self-heating = 243.78 min
change by self-heating = -1.81 %
net gas flow raises diffusion flux by at most 0.335 %
```
